# Estimating the TiO2 conduction-band potential from atomic electronegativities

**Question**

I have to estimate the conduction-band potential of TiO2 at its point of zero charge by the Butler-Ginley method. I am given rough electronegativities, 3.5 eV for Ti and 7.5 eV for O, a band gap of 3.2 eV, and the information that the normal hydrogen electrode (NHE) lies about 4.5 eV below vacuum.

I know that I should take a geometric mean of the electronegativities and then do something with half the gap, but I can't justify either step. Why a geometric mean and not an ordinary average? Do I add or subtract half the gap? Why does the point of zero charge matter? And if the answer is negative against NHE, does that mean that electrons in the conduction band can make hydrogen from water?

**Answer**

The method has three parts: find the middle of the gap relative to vacuum, move up by half the gap, and convert the energy to an electrode potential. I measure electron energies from vacuum, so bound levels are negative. The charge \(q\) of an atom, in units of \(e\), is positive when electrons have been removed.

**What an electronegativity in eV means**

Let \(I\) be the ionization energy of an atom and \(A\) its electron affinity. Draw a parabola through the energies of the anion, the neutral atom and the cation:
\[
E(q)=E(0)+\chi q+\tfrac12\eta q^2 .
\]
Setting \(q=1\) and \(q=-1\) gives
\[
I=E(1)-E(0)=\chi+\tfrac12\eta,\qquad
A=E(0)-E(-1)=\chi-\tfrac12\eta .
\]
Half the sum and the difference of these equations are
\[
\chi=\frac{I+A}{2},\qquad \eta=I-A .
\]
The slope \(\chi\) is the Mulliken electronegativity and the curvature \(\eta\) is the hardness. These are energies, not values on the dimensionless Pauling scale, which can't be used here.

A calculation on the free oxygen atom and its ions, at the UHF-CCSD level in the aug-cc-pVTZ basis, gives \(I=13.38\) eV and \(A=1.19\) eV, hence \(\chi_{\rm O}=7.29\) eV. This value is not converged to the digits shown. The smaller aug-cc-pVDZ basis gives 7.11 eV, so the basis step to aug-cc-pVTZ is worth 0.18 eV, and adding perturbative triple excitations in aug-cc-pVTZ raises the result by a further 0.10 eV, to 7.38 eV. Both corrections point towards your 7.5 eV, and the measured \(I=13.62\) eV and \(A=1.46\) eV give 7.54 eV, so your input is sound. I have not recomputed the titanium value.

**Why a geometric mean**

The geometric mean follows from an assumption about how electronegativity changes with charge. When atoms form a compound, let charge move between them until the sum of the atomic energies is lowest, at fixed total charge \(Q=\sum_i q_i\). With a Lagrange multiplier \(\lambda\), the condition is
\[
\frac{\partial}{\partial q_i}\left[\sum_j E_j(q_j)-\lambda\Big(\sum_j q_j-Q\Big)\right]=0
\quad\Rightarrow\quad \frac{dE_i}{dq_i}=\lambda .
\]
All atoms end with the same electronegativity \(\lambda\). It is also that of the compound, because
\[
\frac{dE_{\min}}{dQ}=\sum_i\frac{dE_i}{dq_i}\frac{dq_i}{dQ}
=\lambda\sum_i\frac{dq_i}{dQ}=\lambda .
\]

Now replace the parabola by a different assumption: each atomic electronegativity grows exponentially with charge, with the same constant \(\gamma>0\) for every atom,
\[
\frac{dE_i}{dq_i}=\chi_i e^{\gamma q_i}.
\]
Setting this equal to \(\lambda\) and taking logarithms gives \(\ln\chi_i+\gamma q_i=\ln\lambda\). Sum over the \(N\) atoms of a neutral formula unit. The charges add to zero, so \(\gamma\) drops out:
\[
\sum_i\ln\chi_i=N\ln\lambda
\quad\Rightarrow\quad
\lambda=\Big(\prod_i\chi_i\Big)^{1/N}.
\]

For TiO2 there are three atoms, and oxygen counts twice:
\[
\chi=(\chi_{\rm Ti}\chi_{\rm O}^2)^{1/3}
=(3.5\times7.5^2)^{1/3}\ \text{eV}
=(196.875)^{1/3}\ \text{eV}=5.817\ \text{eV}.
\]

This derivation leaves out the electrostatic energy between the atoms and any separate bonding energy. In the exponential law \(\chi_i\) is the slope at zero charge, while the numbers inserted are values of \((I+A)/2\). The two are equal for the parabola, but the exponential gives \((I+A)/2=\chi_i\sinh\gamma/\gamma\), which is well above \(\chi_i\) unless \(\gamma\) is small. Using one for the other is therefore a further assumption. The common \(\gamma\) is also only approximate. The curvature of the exponential law at zero charge gives \(\gamma=\eta/\chi\), which is 2.0 for Ti and 1.6 for O with the rough hardnesses used below. With unequal constants, neutrality gives \(\ln\lambda=\sum_i(\ln\chi_i/\gamma_i)/\sum_i(1/\gamma_i)\), here \(\lambda=6.03\) eV instead of 5.82 eV. The derivation shows where the rule comes from, not that it must hold for a crystal.

If you keep the parabola instead, the common slope obeys \(\chi_i+\eta_iq_i=\lambda\), so \(q_i=(\lambda-\chi_i)/\eta_i\). Neutrality then gives
\[
0=\lambda\sum_i\frac1{\eta_i}-\sum_i\frac{\chi_i}{\eta_i}
\quad\Rightarrow\quad
\lambda=\frac{\sum_i\chi_i/\eta_i}{\sum_i1/\eta_i}.
\]
For equal hardnesses this is your ordinary average, 6.167 eV. With rough hardnesses of 7 eV for Ti and 12 eV for O it is
\[
\lambda=\frac{3.5/7+2(7.5/12)}{1/7+2/12}\ \text{eV}=5.654\ \text{eV}.
\]
The choice of rule therefore matters at the level of a few tenths of an eV.

**Which way to go by half the gap**

For the solid, removing an electron from the top of the valence band costs \(I=-E_V\), and adding one at the bottom of the conduction band releases \(A=-E_C\). The Mulliken definition becomes
\[
\chi=\frac{I+A}{2}=-\frac{E_C+E_V}{2}.
\]
So \(-\chi\) is the energy of midgap. The method's second assumption is that this \(\chi\) equals the mean built from the atoms.

Combine \(E_C+E_V=-2\chi\) with \(E_C-E_V=E_g\). Half the sum and half the difference of these two equations give
\[
E_C=-\chi+\frac{E_g}{2},\qquad E_V=-\chi-\frac{E_g}{2}.
\]
You add half the gap to the negative midgap energy, which is the same as subtracting it from the positive depth \(\chi\). With your numbers,
\[
E_C=(-5.817+1.600)\ \text{eV}=-4.217\ \text{eV},
\]
or \(-0.1550\) hartree. The valence edge is at \(-7.417\) eV. If you add half the gap to \(\chi\), you get the depth of the valence band instead.

Strictly, \(E_g\) here is the gap for adding and removing separate electrons. An optical gap is smaller by the binding energy of the electron-hole pair.

**From energy to electrode potential**

Electrons have negative charge, so a higher electron energy means a more negative potential. Let \(U_{\rm abs}=4.5\) V be the depth of the NHE level divided by \(e\). An electron level \(E\) corresponds to
\[
U=-\frac{E}{e}-U_{\rm abs}.
\]
As a check, \(E=-4.5\) eV gives \(U=0\). For the conduction band,
\[
U_C=\frac{\chi-E_g/2}{e}-U_{\rm abs}
=(5.817-1.600-4.5)\ \text{V}=-0.283\ \text{V vs NHE}.
\]
Given the rough inputs, the answer to quote is **about −0.3 V against NHE**. The valence band lies 3.2 V more positive, at about +2.9 V.

**Why the point of zero charge matters**

The last step compares two different vacuum levels. The band energies refer to vacuum just outside the solid, while the NHE depth refers to vacuum just outside the solution. If the solid in contact with the solution has an extra electrostatic potential \(\Delta\phi\) relative to the solution, its electron energies shift by \(-e\Delta\phi\), and
\[
U_C=\frac{\chi-E_g/2}{e}-U_{\rm abs}+\Delta\phi .
\]

An oxide surface takes up protons in acid and gives them up in base. At the point of zero charge the net charge from this exchange vanishes, and so does its contribution to \(\Delta\phi\). I also take the bands inside the solid to be flat, so that no space charge adds to the interfacial potential.

Zero charge does not mean zero potential difference, because oriented water molecules and surface groups can still form a dipole layer. Treat the layer as two sheets of charge density \(\pm\sigma\) a distance \(d\) apart. The field between them is \(\sigma/\varepsilon_0\), so the potential step is \(\sigma d/\varepsilon_0\). For \(N_s\) sites per area with net normal dipole \(\mu\), \(\sigma d=N_s\mu\) and
\[
|\Delta\phi|=\frac{N_s\mu}{\varepsilon_0}.
\]
With 5 sites per nm² and a net dipole of only 0.1 debye per site, screening included, this is 0.188 V. It makes \(U_C\) more positive if the positive ends point towards the solid, and more negative if they point away. The Butler-Ginley formula sets this term to zero.

**Moving to another pH**

Let \(\psi\) be the part of \(\Delta\phi\) due to proton charge. In equilibrium, a proton has the same electrochemical potential at the surface and in solution:
\[
\mu_s+e\psi=\mu_0+k_BT\ln a_{\rm H}
=\mu_0-k_BT\ln10\;\mathrm{pH}.
\]
Assume that the surface term \(\mu_s\) hardly changes as the surface charges. Subtracting the same equation at the point of zero charge, where \(\psi=0\), gives
\[
\psi=\frac{k_BT\ln10}{e}\,(\mathrm{pH_{pzc}}-\mathrm{pH}).
\]
The factor is 59.16 mV per pH unit at 298.15 K. Taking a rough \(\mathrm{pH_{pzc}}=6\),
\[
U_C(\mathrm{pH}\,0)=(-0.283+0.355)\ \text{V}=0.072\ \text{V},
\]
\[
U_C(\mathrm{pH}\,7)=(-0.283-0.059)\ \text{V}=-0.342\ \text{V}.
\]
A quoted band potential needs its pH: here even the sign changes between pH 0 and pH 7.

The ideal slope also requires that enough surface sites can change their charge to build up the potential \(\psi\). To see what happens otherwise, let each site be neutral, protonated or deprotonated. Let \(x\) be the proton activity at the surface divided by its value at the point of zero charge:
\[
\ln x=\ln10\,(\mathrm{pH_{pzc}}-\mathrm{pH})-\frac{e\psi}{k_BT}.
\]
Relative to neutral sites, the positive and negative sites have populations \(\delta x\) and \(\delta/x\). Here \(\delta=10^{-\Delta pK/2}\), and \(\Delta pK\) is the difference between the two surface acidity constants on the pK scale. If the interface has capacitance \(C\) per area,
\[
C\psi=eN_s\,\frac{\delta(x-1/x)}{1+\delta(x+1/x)} .
\]
Close to the point of zero charge \(x\approx1+\ln x\), so \(x-1/x\approx2\ln x\) and \(x+1/x\approx2\). Therefore
\[
\frac{e\psi}{k_BT}=\beta\ln x,\qquad
\beta=\frac{2\delta e^2N_s}{(1+2\delta)Ck_BT}.
\]
Inserting \(\ln x\) and collecting the terms in \(\psi\) gives
\[
\psi=\frac{\beta}{1+\beta}\,\frac{k_BT\ln10}{e}\,
(\mathrm{pH_{pzc}}-\mathrm{pH}).
\]
This result holds near the point of zero charge. There the ideal slope returns for \(\beta\gg1\), and the bands hardly respond to pH for \(\beta\ll1\). Farther away the response can be stronger, because the number of charged sites grows with \(x\) or \(1/x\), until the sites are used up and the response falls to zero.

With 5 sites per nm², \(C=20\) µF/cm² and \(\Delta pK=4\), all rough, the slope at the point of zero charge is 44.6 mV per pH unit. Solving the full equation at pH 0 gives a shift of 0.301 V instead of 0.355 V, so \(U_C\) would be about 0.02 V there.

**Does a negative value mean that hydrogen can form?**

Not by itself. NHE is the hydrogen couple at pH 0, whereas your band potential belongs to pH 6. At standard hydrogen pressure, the couple at that pH is at
\[
U_{\rm H}=-0.05916\times6\ \text{V}=-0.355\ \text{V vs NHE}.
\]
Reducing protons is energetically favourable for electrons whose potential is more negative than this, though the reaction may still be slow. The estimate gives
\[
U_C-U_{\rm H}=(-0.283+0.355)\ \text{V}=+0.072\ \text{V}.
\]
Taken literally, electrons at the band edge fall short by 0.07 eV, even though \(U_C\) is negative against NHE. With the ideal pH slope both levels move together, so changing the pH does not alter this difference. But 0.07 V is smaller than the uncertainties below, so the method can't decide the question for TiO2.

**How far to trust the number**

Start with the inputs. Differentiating \(\ln\chi=\tfrac13\ln\chi_{\rm Ti}+\tfrac23\ln\chi_{\rm O}\) gives
\[
\frac{\partial\chi}{\partial\chi_{\rm Ti}}=\frac{\chi}{3\chi_{\rm Ti}}=0.554,
\qquad
\frac{\partial\chi}{\partial\chi_{\rm O}}=\frac{2\chi}{3\chi_{\rm O}}=0.517 .
\]
An error of 0.1 eV in either electronegativity thus moves \(U_C\) by about 0.05 V. Using the unconverged computed oxygen value of 7.29 eV, with the other inputs fixed, gives \(-0.39\) V, and the value with triple excitations, 7.38 eV, gives \(-0.34\) V. An error in \(U_{\rm abs}\) enters in full, with opposite sign.

The averaging rule matters more. With the same gap and reference level, the ordinary average gives \(U_C=+0.07\) V and the hardness-weighted one gives \(-0.45\) V. The geometric mean lies between them, but these two values are not error bounds.

For real TiO2, a gap of 3.2 eV is a rough value for anatase. Rutile has a gap of roughly 3.0 eV, which would move the estimate by \(+0.10\) V at fixed \(\chi\). The formula contains the composition and the gap but no crystal structure, so it can't describe any other difference between the two forms. Real surfaces can also break the assumption of no interfacial dipole, and the example above shows that a small net dipole already moves the result by about 0.2 V. I would therefore read the answer as −0.3 V with an uncertainty of a few tenths of a volt.

**Comparing with a measured flat-band potential**

A flat-band potential locates the Fermi level, not the band edge. In n-type material with electron density \(n\) well below the band's effective density of states \(N_C\),
\[
n=N_Ce^{-(E_C-E_F)/k_BT}
\quad\Rightarrow\quad
E_C-E_F=k_BT\ln\frac{N_C}{n},
\]
where \(N_C=2(m_ek_BT/2\pi\hbar^2)^{3/2}\). For an electron mass equal to the free one, \(N_C=2.49\times10^{19}\) cm⁻³. If \(10^{18}\) donors per cm³ are all ionized, the Fermi level lies 0.083 eV below the band edge. The flat-band potential is then \((-0.283+0.083)\ \text{V}=-0.200\) V. The mass is a rough choice. A tenfold heavier mass would raise \(N_C\) by \(10^{3/2}\) and add \(1.5\,k_BT\ln10\approx0.09\) eV to the separation.

You may also see \(-\chi\) identified with the Fermi level of the undoped solid instead of midgap. Equal electron and hole densities require
\[
N_Ce^{-(E_C-E_F)/k_BT}=N_Ve^{-(E_F-E_V)/k_BT}.
\]
Taking logarithms, and using \(N_V/N_C=(m_h/m_e)^{3/2}\),
\[
E_F=\frac{E_C+E_V}{2}+\frac34k_BT\ln\frac{m_h}{m_e}.
\]
For a mass ratio of 3 the difference is 0.021 eV, which is small compared with the other uncertainties. The numerical output below lists the main values used here.

## Numbers as computed

```
INPUTS (rough typical values)
chi Ti, chi O: 3.5, 7.5 eV
gap: 3.2 eV; NHE depth: 4.5 V
pH at pzc: 6.0; temperature: 298.15 K
OXYGEN ATOM, UHF-CCSD/aug-cc-pVTZ
ionization energy: 13.38 eV
electron affinity: 1.19 eV
Mulliken electronegativity: 7.29 eV
hardness I-A: 12.19 eV
U_C with this oxygen value: -0.394 V vs NHE
MAIN RESULT
product chi_Ti*chi_O^2: 196.875 eV^3
geometric-mean chi: 5.817 eV
conduction edge from vacuum: -4.217 eV
same edge: -0.1550 hartree
valence edge from vacuum: -7.417 eV
conduction-band potential at pzc: -0.283 V vs NHE
valence-band potential at pzc: 2.917 V vs NHE
PH DEPENDENCE AND HYDROGEN LEVEL
Nernst slope: 59.16 mV per pH
conduction band at pH 0: 0.072 V vs NHE
conduction band at pH 7: -0.342 V vs NHE
H+/H2 level at pzc pH: -0.355 V vs NHE
U_C minus H+/H2 level: 0.072 V
OTHER AVERAGING RULES
arithmetic chi: 6.167 eV
its U_C: 0.067 V vs NHE
rough hardness Ti, O: 7, 12 eV
hardness-weighted chi: 5.654 eV
its U_C: -0.446 V vs NHE
INPUT ERRORS
dU_C/dchi_Ti: 0.554 V/eV
dU_C/dchi_O: 0.517 V/eV
shift for chi_Ti +0.1 eV: 0.055 V
shift for chi_O +0.1 eV: 0.052 V
shift for gap 3.0 eV: 0.100 V
NEGLECTED EFFECTS (rough parameters)
surface sites: 5.0 per nm^2
net dipole per site: 0.1 debye
dipole potential step, either sign: 0.188 V
hole/electron mass ratio: 3.0
intrinsic level above midgap: 0.021 eV
electron mass: 1.0 free-electron mass
donor density: 1.0e+18 cm^-3
band density of states: 2.49e+19 cm^-3
Fermi level below conduction edge: 0.083 eV
flat-band potential at pzc: -0.200 V vs NHE
surface capacitance: 20 uF/cm^2
surface pK difference: 4.0
site-model slope at pzc: 44.6 mV per pH
site-model shift, pzc to pH 0: 0.301 V
Nernst shift, pzc to pH 0: 0.355 V
```
